# Flight Time and Choice of Scattering Mechanism in Monte Carlo Transport, part 1

(Sections cited here and not found follow in the second part.)

## First half: the law of a single flight

In a semiclassical Monte Carlo calculation an electron alternates between free flights and scattering events. At \(t=0\) it has just been scattered into a known state \(\mathbf k_0\). A constant force \(\boldsymbol{\mathcal F}\) then moves it along a deterministic path,

\[
\hbar\,\frac{d\mathbf k}{dt}=\boldsymbol{\mathcal F},\qquad \mathbf k(t)=\mathbf k_0+\frac{\boldsymbol{\mathcal F}t}{\hbar},
\]

so its energy \(E(t)\) is a known function of time. Several mechanisms, labelled \(i\), compete to end the flight. Mechanism \(i\) has the rate \(\Gamma_i(E)\). Along the path we write

\[
\lambda_i(t)=\Gamma_i(E(t)),\qquad \Lambda(t)=\sum_i\lambda_i(t).
\]

The flight ends at a random time \(T\) through a random mechanism \(I\).

The assumptions are these. The rates are non-negative, piecewise continuous, and bounded on every finite time interval. If the electron is still in flight at \(t\), mechanism \(i\) acts during the next short interval \(dt\) with probability \(\lambda_i(t)\,dt+o(dt)\). Two events in the same interval have probability \(o(dt)\), a quantity that vanishes faster than \(dt\). Scattering is instantaneous, and its probability depends on the past only through the present state.

### (a) What is the joint law of flight time and mechanism?

*Find the probability of surviving to time \(t\) and the joint density of \(T\) and \(I\). Show how \(T\) can be drawn from one uniform random number.*

**Solution.** Let \(S(t)=P(T>t)\). To survive until \(t+dt\), the electron must survive until \(t\) and then escape every mechanism during \(dt\):

\[
S(t+dt)=S(t)\left[1-\Lambda(t)\,dt+o(dt)\right].
\]

Subtracting \(S(t)\), dividing by \(dt\) and letting \(dt\to0\) gives

\[
\frac{dS}{dt}=-\Lambda S,\qquad S(0)=1.
\]

The rates may jump at isolated times, where \(S\) stays continuous. Integrating \(dS/S=-\Lambda\,dt\) over the successive pieces gives

\[
S(t)=e^{-H(t)},\qquad H(t)=\int_0^t\Lambda(t')\,dt'.
\]

For the flight to end between \(t\) and \(t+dt\) through mechanism \(i\), the electron must first survive to \(t\), and mechanism \(i\) must then act. The probability is \(S(t)\lambda_i(t)\,dt\), apart from terms \(o(dt)\). The joint density is therefore

\[
f_i(t)=\lambda_i(t)\,S(t).
\]

Summing over mechanisms gives the density of the flight time alone,

\[
f(t)=\sum_i f_i(t)=\Lambda(t)S(t)=-\frac{dS}{dt}.
\]

Its integral is \(1-S(\infty)\). If \(H\) grows without limit, scattering is certain and the integral is one. If \(H(\infty)\) is finite, some electrons never scatter. We then condition on scattering, which divides every \(f_i\) by the same number \(1-S(\infty)\) and leaves their ratios unchanged. From here on, the densities are taken as normalised.

To draw \(T\) when scattering is certain, take \(u\) uniform between 0 and 1 and let \(T\) be the first time at which \(H(T)=-\ln u\). Since \(H\) never decreases, \(T>t\) means \(H(t)<-\ln u\), or \(u<e^{-H(t)}\). This has probability \(e^{-H(t)}=S(t)\), as required. The total rate alone fixes the flight time.

### (b) Once the time is known, how must the mechanism be chosen?

*Suppose \(T\) has been drawn as in (a). Find the probability of each mechanism, decide whether another rule could also be right, and measure the error of a wrong rule.*

**Solution.** Consider flights ending in a short interval after \(t\), at a time where the rates are continuous and \(\Lambda(t)>0\). The fraction ended by mechanism \(i\) is

\[
\frac{f_i(t)\,dt+o(dt)}{f(t)\,dt+o(dt)}\;\longrightarrow\;\frac{\lambda_i(t)S(t)}{\Lambda(t)S(t)}.
\]

The survival factor cancels, because every mechanism had to wait for the same survival. Hence

\[
P(I=i\,|\,T=t)=r_i(t),\qquad r_i(t)=\frac{\lambda_i(t)}{\Lambda(t)}=\frac{\Gamma_i(E(t))}{\sum_j\Gamma_j(E(t))}.
\]

The rates are those at the energy reached at the end of the flight. The earlier energies have already done their work in \(H\), which decided how likely the electron was to get this far.

Now let some rule choose mechanism \(i\) with probability \(q_i(t)\) after a flight of length \(t\), where \(\sum_i q_i=1\). Its joint density is \(q_i(t)f(t)\). To be correct this must equal \(f_i(t)=r_i(t)f(t)\), so

\[
\left[q_i(t)-r_i(t)\right]f(t)=0
\]

for almost every \(t\). Thus \(q_i=r_i\) wherever \(f>0\), apart from a set of times of total length zero. No flight ends at such times, except with probability zero. The rule is therefore unique for an algorithm that draws \(T\) first.

The error of a wrong rule can be measured by the largest difference \(D\) between the probabilities that the wrong and the correct laws give to the same event. An event here is any set of pairs \((t,i)\). The difference is largest when the event collects all pairs with \(q_i>r_i\). Both laws have total probability one, so the positive and negative parts of \((q_i-r_i)f\) have equal weight, and each is half of the integrated absolute value:

\[
D=\frac12\int_0^\infty\sum_i\left|q_i(t)-r_i(t)\right|f(t)\,dt .
\]

\(D\) is zero for a correct rule and cannot exceed one.

In practice a second uniform number \(v\), independent of \(u\), is compared with the cumulative sums \(r_1,\ r_1+r_2,\dots\) at the end of the flight. The first sum that is not smaller than \(v\) selects the mechanism.

### (c) Must the time be drawn first?

*Examine two other algorithms: one gives each mechanism its own clock, and the other draws the mechanism before the time.*

**Solution.** Give each mechanism an independent clock that rings with rate \(\lambda_i(t)\), and let the first ring end the flight. With \(H_i=\int_0^t\lambda_i\,dt'\), the density for clock \(i\) to ring first, at time \(t\), is the density of its own ring times the probability that all other clocks are still silent:

\[
\lambda_i e^{-H_i}\prod_{j\ne i}e^{-H_j}=\lambda_i e^{-\sum_jH_j}=\lambda_iS=f_i .
\]

The joint law is correct although no ratio was formed.

For the second algorithm, define the overall share of mechanism \(i\),

\[
P_i=\int_0^\infty f_i(t)\,dt .
\]

Draw \(I=i\) with probability \(P_i\), and then draw \(T\) from the conditional density \(f_i(t)/P_i\). The product is again \(f_i(t)\). In general this method needs a different time law for each mechanism. If the shares \(P_i\) are instead combined with times drawn from \(f\), the joint density becomes \(P_if(t)\), which in general is a different law.

The necessity found in (b) therefore belongs to algorithms that draw the time from the total rate and then the mechanism.

### (d) When are flight time and mechanism independent?

*Find a necessary and sufficient condition for \(T\) and \(I\) to be independent, given the starting state \(\mathbf k_0\).*

**Solution.** Independence means that, for every mechanism \(i\) and every set \(A\) of times,

\[
P(T\in A,\ I=i)=P_i\,P(T\in A).
\]

The left side is \(\int_A r_if\,dt\) and the right side is \(P_i\int_A f\,dt\), so the condition reads

\[
\int_A\left[r_i(t)-P_i\right]f(t)\,dt=0\quad\text{for every }A .
\]

Choose \(A\) as the set of times where \(f>0\) and \(r_i>P_i\). The integrand is positive throughout this set, so its integral can vanish only if the set has zero length. The same argument applies to the set where \(r_i<P_i\). Hence \(r_i(t)=P_i\) for almost every time with \(f(t)>0\).

Conversely, let \(r_i(t)=c_i\) be constant wherever \(f>0\). Then

\[
P_i=\int_0^\infty c_i f\,dt=c_i,\qquad f_i(t)=P_if(t),
\]

and the joint law is a product.

At any finite time \(S=e^{-H}>0\), because bounded rates give a finite \(H\). So \(f=\Lambda S\) is positive exactly where \(\Lambda\) is. The condition is thus that every ratio \(\lambda_i/\Lambda\) be constant along the path, almost everywhere that scattering is possible. A ratio that changes only after long flights still breaks independence, though \(D\) may then be small.

If the force raises the energy steadily from \(E_0\) without limit, the path visits all energies above \(E_0\). Independence then requires \(\Gamma_i(E)=c_i\Gamma(E)\) there, with one common function \(\Gamma\).

### (e) Is energy dependence enough to destroy independence?

*Look for energy-dependent rates that keep \(T\) and \(I\) independent. Then ask what happens when flights from different starting states are pooled.*

**Solution.** Energy dependence is not enough. Suppose two elastic mechanisms have matrix elements that do not depend on energy or angle. Each rate is then a constant times the density of states. In a three-dimensional parabolic band this grows as \(\sqrt E\), so both rates rise with energy while their ratio stays fixed. Flights become shorter as the rates rise, but the length of a flight says nothing about what ended it.

Zero force is a second case. The energy then stays at its starting value, all rates are constant during the flight, and \(T\) and \(I\) are independent for each starting state.

Pooling can undo this. Let electrons start in state \(s=1\) or \(2\) with probability \(w_s\), in zero field, with constant rates \(\lambda_i^{(s)}\), total \(\Lambda_s\) and ratios \(r_i^{(s)}\). Adding the joint densities and dividing by the total density gives

\[
P(I=i\,|\,T=t)=\frac{w_1\Lambda_1e^{-\Lambda_1t}\,r_i^{(1)}+w_2\Lambda_2e^{-\Lambda_2t}\,r_i^{(2)}}{w_1\Lambda_1e^{-\Lambda_1t}+w_2\Lambda_2e^{-\Lambda_2t}} .
\]

This is an average of the two ratios. The relative weight of state 1 to state 2 is

\[
\frac{w_1\Lambda_1}{w_2\Lambda_2}\,e^{-(\Lambda_1-\Lambda_2)t},
\]

which changes with time if \(\Lambda_1\ne\Lambda_2\). If the ratios also differ, the pooled mechanism depends on the flight time. A long flight makes it more likely that the electron started in the state with the smaller total rate, and so carries indirect information about the mechanism. The condition in (d) therefore applies to flights from one given starting state.

### (f) Does self-scattering change the rule?

*To avoid solving \(H(T)=-\ln u\), add a fictitious mechanism that leaves the state unchanged and brings the total rate up to a constant \(\Gamma_0\ge\Lambda(t)\). Find the law of the first real event.*

**Solution.** Tentative events now occur at the constant rate \(\Gamma_0\), and the intervals between them are simple exponential times. At a tentative event at time \(t\), mechanism \(i\) is chosen with probability \(\lambda_i(t)/\Gamma_0\), and self-scattering with probability \(1-\Lambda(t)/\Gamma_0\). After self-scattering the flight continues on the same path.

Suppose \(n\) fictitious events at times \(t_1<\dots<t_n<t\) precede a real event of type \(i\) at \(t\). The density for \(n+1\) tentative events at these times, and none between them, is \(\Gamma_0^{n+1}e^{-\Gamma_0t}\). Multiplying by the probabilities of the choices gives

\[
\Gamma_0^{n+1}e^{-\Gamma_0t}\,\frac{\lambda_i(t)}{\Gamma_0}\prod_{j=1}^n\left[1-\frac{\Lambda(t_j)}{\Gamma_0}\right]
=\lambda_i(t)e^{-\Gamma_0t}\prod_{j=1}^n\left[\Gamma_0-\Lambda(t_j)\right].
\]

We integrate over the ordered times. The product is symmetric in the \(t_j\), so the ordered region contributes \(1/n!\) of the integral over all orders, which is the \(n\)th power of

\[
G(t)=\int_0^t\left[\Gamma_0-\Lambda(t')\right]dt'=\Gamma_0t-H(t).
\]

Summing over \(n\) yields

\[
\lambda_i(t)e^{-\Gamma_0t}\sum_{n=0}^\infty\frac{G(t)^n}{n!}=\lambda_i(t)e^{-\Gamma_0t+\Gamma_0t-H(t)}=\lambda_i(t)S(t).
\]

The real events keep the law of (a). The derivation used the rates at the end of each tentative flight.

For one tentative flight, the list of outcomes includes self-scattering and the total rate is constant. By (d), its duration and outcome are independent only if every \(\lambda_i/\Gamma_0\) is constant, which means that each rate must itself be constant. Proportional rates are no longer sufficient, because the chance of self-scattering changes as they rise.

The mean cost follows from the mean tentative time, \(1/\Gamma_0\). A real flight is a sum of \(n_{\rm t}\) tentative flights, and whether to continue is decided without knowledge of the later ones. Hence \(\langle T\rangle=\langle n_{\rm t}\rangle/\Gamma_0\), or \(\langle n_{\rm t}\rangle=\Gamma_0\langle T\rangle\).

## Second half: electrons in a silicon-like valley

The symbols carried over are the rates \(\lambda_i(t)\) along the path, their sum \(\Lambda\), its integral \(H\), and the survival probability \(S=e^{-H}\). The joint density of flight time \(T\) and mechanism \(I\) is \(f_i=\lambda_iS\), and the time density is \(f=\Lambda S\). After a flight of length \(t\), mechanism \(i\) has probability \(r_i=\lambda_i/\Lambda\), taken at the end. Its overall share is \(P_i=\int f_i\,dt\). A rule using other probabilities \(q_i\) has the error \(D=\frac12\int\sum_i|q_i-r_i|f\,dt\).

The model is an electron in one parabolic, isotropic valley at 300 K, in a field of 10 kV/cm. It starts at \(E_0=20\) meV, moving along the force. The parameters are rough typical values for silicon: density-of-states mass \(m=(0.92\times0.19^2)^{1/3}m_0=0.321\,m_0\), mass density \(\rho=2329\) kg/m³, sound speed \(v_s=9000\) m/s and acoustic deformation potential \(\Xi=9\) eV. One effective intervalley phonon of energy \(W=60\) meV has the coupling \(K=10^9\) eV/cm, which includes the sum over final valleys.

The joint law of flight time and mechanism is now established: when the time is drawn first from the total rate, the mechanism must be chosen with the rate ratios at the end of the flight. It remains to find the rates and path for the silicon-like valley, follow one flight in numbers, measure the errors of wrong rules, and estimate the effects the model neglects.
